# Critical width for lateral thermal instability of a current-driven film: test program

```python
"""
Result under test: a uniform, current-driven film with activated conductivity
and linear cooling is linearly unstable to its first lateral temperature mode
when its width exceeds
    L_c = pi * sqrt(K / (h * (Theta - 1))),  Theta = Ea (Ts - T0) / (k Ts^2) > 1.
Symbols (SI units inside the program, energies in eV):
  K      lateral sheet heat conductance of film plus electrodes, W/K
  h      cooling coefficient per area, W/(m^2 K)
  C      heat capacity per area, J/(m^2 K)
  Ts, T0 temperature of the uniform state and of the surroundings, K
  Ea     activation energy;  sigma0 conductivity prefactor;  d film thickness
  J      mean current density, held fixed by the source
The edges pass no heat and both electrodes are equipotentials.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e                       # eV/K

# Round model parameters
Ea, sigma0 = 0.30, 1.0e5                     # eV, S/m
T0, Ts = 300.0, 450.0                        # K
d, d_el = 100e-9, 50e-9                      # film, each electrode, m
kap_film, kap_el = 1.5, 20.0                 # W/(m K)
cv_film, cv_el = 2.8e6, 3.0e6                # J/(m^3 K)
kap_layer, t_layer = 0.2, 100e-9             # supporting layer
rho_el = 5.0e-7                              # electrode resistivity, ohm m
depth = 1.0e-6                               # shorter lateral side, m
eps_fast = 5.0                               # high-frequency permittivity
hop = 0.4e-9                                 # hopping distance, m
kap_gas = 0.03                               # W/(m K)

K = kap_film * d + 2 * kap_el * d_el
C = cv_film * d + 2 * cv_el * d_el
h = kap_layer / t_layer
heal = np.sqrt(K / h)


def sigma(T):
    return sigma0 * np.exp(-Ea / (kB * T))


def theta(T):
    return Ea * (T - T0) / (kB * T**2)


def uniform_J(T):
    return np.sqrt(h * sigma(T) * (T - T0) / d)


def uniform_V(T):
    return uniform_J(T) * d / sigma(T)


def critical_width(T):
    return np.pi * np.sqrt(K / (h * (theta(T) - 1)))


def heat_rate(T, width, J=None, V=None):
    """dT/dt in each cell; V follows from fixed J unless V is given."""
    dx = width / T.size
    if V is None:
        V = J * d / np.mean(sigma(T))
    flux = K * np.diff(T) / dx
    gain = np.concatenate((flux, [0])) - np.concatenate(([0], flux))
    return (gain / dx + sigma(T) * V**2 / d - h * (T - T0)) / C


def growth_rates(T_uniform, width, fixed_voltage=False, cells=60):
    """Eigenvalues of the complex-step Jacobian, largest first."""
    if fixed_voltage:
        drive = {"V": uniform_V(T_uniform)}
    else:
        drive = {"J": uniform_J(T_uniform)}
    jac = np.empty((cells, cells))
    for j in range(cells):
        T = np.full(cells, T_uniform, dtype=complex)
        T[j] += 1e-20j
        jac[:, j] = heat_rate(T, width, **drive).imag / 1e-20
    return np.sort(np.linalg.eigvals(jac).real)[::-1]


Th = theta(Ts)
Lc = critical_width(Ts)
Js, Vs = uniform_J(Ts), uniform_V(Ts)
Fs = Vs / d


def mode_rate(n, width):
    return (h * (Th - 1) - K * (n * np.pi / width)**2) / C


# Critical width found from eigenvalues of the full discretized problem
Lc_num = brentq(lambda w: growth_rates(Ts, w)[0], 0.6 * Lc, 1.8 * Lc,
                xtol=1e-13)
assert abs(Lc_num / Lc - 1) < 5e-4           # second-order grid error

# Spectrum: lateral modes and the current-stabilized uniform mode
spectrum = growth_rates(Ts, 1.5 * Lc)
rate_uniform = -h * (Th + 1) / C
for expected in (mode_rate(1, 1.5 * Lc), mode_rate(2, 1.5 * Lc), rate_uniform):
    assert np.min(np.abs(spectrum - expected)) < 3e-3 * h / C

# Fixed voltage: uniform runaway even in a narrow film
rate_voltage = growth_rates(Ts, 0.5 * Lc, fixed_voltage=True)[0]
assert abs(rate_voltage / (h * (Th - 1) / C) - 1) < 1e-6

# Without negative differential resistance even a very wide film is stable
T_ndr = brentq(lambda T: theta(T) - 1, T0 + 1, 2 * T0)
assert growth_rates(T_ndr - 5, 100 * Lc)[0] < 0
assert growth_rates(T_ndr + 5, 100 * Lc)[0] > 0

# Slope of the voltage-current curve
dT = 1e-3
slope = (np.log(uniform_V(Ts + dT) / uniform_V(Ts - dT))
         / np.log(uniform_J(Ts + dT) / uniform_J(Ts - dT)))
assert abs(slope - (1 - Th) / (1 + Th)) < 1e-6
assert abs(np.pi * np.sqrt(K * (1 + slope) / (-2 * slope * h)) / Lc - 1) < 1e-5

# Smallest critical width over all currents
best = minimize_scalar(critical_width, bounds=(400, 1000), method="bounded",
                       options={"xatol": 1e-4})
L_min = np.pi * np.sqrt(K / (h * (Ea / (4 * kB * T0) - 1)))
assert abs(best.x - 2 * T0) < 0.1 and abs(best.fun / L_min - 1) < 1e-6

# Onset temperature for a given width
L_given = 4.0e-6
m = 1 + (np.pi * heal / L_given)**2
A = Ea / kB
T_on = A / (2 * m) * (1 - np.sqrt(1 - 4 * m * T0 / A))
T_on_num = brentq(lambda T: growth_rates(T, L_given)[0], T_ndr, 420.0,
                  xtol=1e-6)
assert abs(T_on - T_on_num) < 0.05

# Parallel capacitance: oscillation threshold of the uniform mode
cp_limit = sigma(Ts) / d * C / (h * (Th - 1))


def circuit_growth(cp):
    def rates(y):
        T, V = y[0], y[1] * Vs
        return np.array([(sigma(T) * V**2 / d - h * (T - T0)) / C,
                         (Js - sigma(T) * V / d) / (cp * Vs)])
    jac = np.empty((2, 2))
    for j in range(2):
        y = np.array([Ts, 1.0], dtype=complex)
        y[j] += 1e-20j
        jac[:, j] = rates(y).imag / 1e-20
    return np.linalg.eigvals(jac).real.max()


cp_num = brentq(circuit_growth, 0.5 * cp_limit, 2 * cp_limit)
assert abs(cp_num / cp_limit - 1) < 1e-6

# Nonlinear time evolution of small disturbances on both sides of L_c
cells = 60
mode = np.cos(np.pi * (np.arange(cells) + 0.5) / cells)
noise = np.random.default_rng(4).normal(size=cells)
measured = {}
for ratio in (0.9, 1.1):
    width = ratio * Lc
    expected = mode_rate(1, width)
    times = np.array([0.5, 2.0]) / abs(expected)
    run = solve_ivp(lambda t, T: heat_rate(T, width, J=Js), (0, times[-1]),
                    Ts + 0.05 * mode + 0.02 * noise, method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-9)
    assert run.success
    amp = mode @ (run.y - Ts)
    measured[ratio] = np.log(amp[1] / amp[0]) / (times[1] - times[0])
    assert abs(measured[ratio] / expected - 1) < 0.01

# Final state above L_c, then the same large pattern placed below L_c
t_long = 60 / mode_rate(1, 1.1 * Lc)
run = solve_ivp(lambda t, T: heat_rate(T, 1.1 * Lc, J=Js), (0, t_long),
                Ts + mode, method="LSODA", t_eval=[0.8 * t_long, t_long],
                rtol=1e-8, atol=1e-7)
assert run.success and np.max(np.abs(run.y[:, 1] - run.y[:, 0])) < 0.01
final = run.y[:, 1]
V_final = Js * d / np.mean(sigma(final))
assert final[0] > final[-1] + 1 and V_final < Vs
back = solve_ivp(lambda t, T: heat_rate(T, 0.9 * Lc, J=Js), (0, t_long),
                 final, method="LSODA", rtol=1e-8, atol=1e-7)
assert back.success
spread_back = np.ptp(back.y[:, -1])


# Poole-Frenkel lowering: threshold with field-dependent conductivity
def lowering(F):
    return np.sqrt(const.e * F / (np.pi * const.epsilon_0 * eps_fast))


def sigma_pf(T, F):
    return sigma0 * np.exp(-(Ea - lowering(F)) / (kB * T))


F_pf = brentq(lambda F: sigma_pf(Ts, F) * F**2 * d - h * (Ts - T0), 1e4, 1e8)
Th_pf = (Ts - T0) * (Ea - lowering(F_pf)) / (kB * Ts**2)
assert Th_pf > 1
Lc_pf = np.pi * np.sqrt(K / (h * (Th_pf - 1)))
wave = np.cos(np.pi * (np.arange(200) + 0.5) / 200)
amp0 = 0.1
T_wave = Ts + amp0 * wave
J_pf = sigma_pf(Ts, F_pf) * F_pf
F_wave = brentq(lambda F: np.mean(sigma_pf(T_wave, F)) * F - J_pf,
                0.5 * F_pf, 2 * F_pf)
net = (sigma_pf(T_wave, F_wave) * F_wave**2 * d - h * (T_wave - T0)
       - K * (np.pi / Lc_pf)**2 * amp0 * wave)
assert abs(2 * np.mean(net * wave) / amp0) < 1e-3 * h

# Sizes of other neglected effects
x_hop = const.e * Fs * hop / (2 * const.k * Ts)
hop_gain = np.sinh(x_hop) / x_hop - 1
film_drop = h * d / (2 * kap_film)
electrode_drop = Js * Lc**2 * rho_el / d_el   # both fed from the same edge


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Activation energy Ea", Ea, "eV")
show("Conductivity prefactor sigma0", sigma0 / 100, "S/cm")
show("Surroundings T0", T0, "K")
show("Uniform state Ts", Ts, "K")
show("Film thickness d", d * 1e9, "nm")
show("Thickness of each electrode", d_el * 1e9, "nm")
show("Heat conductivity of film", kap_film, "W/(m K)")
show("Heat conductivity of electrodes", kap_el, "W/(m K)")
show("Heat capacity of film", cv_film / 1e6, "J/(cm3 K)")
show("Heat capacity of electrodes", cv_el / 1e6, "J/(cm3 K)")
show("Heat conductivity of supporting layer", kap_layer, "W/(m K)")
show("Thickness of supporting layer", t_layer * 1e9, "nm")
show("Shorter lateral side", depth * 1e6, "um")
show("Sheet heat conductance K", K * 1e6, "uW/K")
show("Cooling coefficient h", h / 1e4, "W/(cm2 K)")
show("Heat capacity per area C", C / 1e4, "J/(cm2 K)")
show("Healing length sqrt(K/h)", heal * 1e6, "um")
show("Cooling time C/h", C / h * 1e9, "ns")
show("Theta at Ts", Th, "")
show("Critical width, formula", Lc * 1e6, "um", ".5f")
show("Critical width, eigenvalues", Lc_num * 1e6, "um", ".5f")
show("Conductivity at Ts", sigma(Ts) / 100, "S/cm")
show("Field at Ts", Fs / 1e8, "MV/cm")
show("Voltage at Ts", Vs, "V")
show("Current density at Ts", Js / 1e4, "A/cm2")
show("Current at critical width", Js * Lc * depth * 1e3, "mA")
show("Slope dlnV/dlnJ at Ts", slope, "")
show("Negative slope begins at", T_ndr, "K")
show("Uniform-mode rate, fixed current", rate_uniform / 1e6, "1/us")
show("Uniform-mode rate, fixed voltage", rate_voltage / 1e6, "1/us")
for ratio in (0.9, 1.1):
    show(f"Mode-1 rate at {ratio} L_c, formula",
         mode_rate(1, ratio * Lc) / 1e6, "1/us")
    show(f"Mode-1 rate at {ratio} L_c, time evolution",
         measured[ratio] / 1e6, "1/us")
show("Final hot edge at 1.1 L_c", final[0], "K", ".1f")
show("Final cold edge at 1.1 L_c", final[-1], "K", ".1f")
show("Final voltage at 1.1 L_c", V_final, "V")
show("Spread left at 0.9 L_c from that pattern", spread_back, "K", ".4f")
show("Smallest critical width (at 2 T0)", L_min * 1e6, "um")
show("Given width for onset", L_given * 1e6, "um")
show("Onset temperature, formula", T_on, "K", ".2f")
show("Onset temperature, eigenvalues", T_on_num, "K", ".2f")
show("Onset current density", uniform_J(T_on) / 1e4, "A/cm2")
show("Parallel capacitance limit at L_c", cp_limit * Lc * depth * 1e12, "pF")
show("High-frequency permittivity used", eps_fast, "")
show("Poole-Frenkel lowering if active", lowering(F_pf), "eV")
show("Field with Poole-Frenkel", F_pf / 1e8, "MV/cm")
show("Critical width with Poole-Frenkel", Lc_pf * 1e6, "um")
show("Hopping distance used", hop * 1e9, "nm")
show("Field gain of hopping conductivity", 100 * hop_gain, "%")
show("Temperature drop in film / (Ts-T0)", 100 * film_drop, "%")
show("Electrode resistivity used", rho_el * 1e8, "uohm cm")
show("Electrode voltage drop / V", 100 * electrode_drop / Vs, "%")
show("Layer sheet conductance / K", 100 * kap_layer * t_layer / K, "%")
show("Gas heat conductivity used", kap_gas, "W/(m K)")
show("Edge loss ratio kappa_gas L_c / K", 100 * kap_gas * Lc / K, "%")
print("no test failed")
```

Printed output:

```
Activation energy Ea: 0.3 eV
Conductivity prefactor sigma0: 1000 S/cm
Surroundings T0: 300 K
Uniform state Ts: 450 K
Film thickness d: 100 nm
Thickness of each electrode: 50 nm
Heat conductivity of film: 1.5 W/(m K)
Heat conductivity of electrodes: 20 W/(m K)
Heat capacity of film: 2.8 J/(cm3 K)
Heat capacity of electrodes: 3 J/(cm3 K)
Heat conductivity of supporting layer: 0.2 W/(m K)
Thickness of supporting layer: 100 nm
Shorter lateral side: 1 um
Sheet heat conductance K: 2.15 uW/K
Cooling coefficient h: 200 W/(cm2 K)
Heat capacity per area C: 5.8e-05 J/(cm2 K)
Healing length sqrt(K/h): 1.037 um
Cooling time C/h: 290 ns
Theta at Ts: 2.579
Critical width, formula: 2.59235 um
Critical width, eigenvalues: 2.59205 um
Conductivity at Ts: 0.4367 S/cm
Field at Ts: 0.08289 MV/cm
Voltage at Ts: 0.8289 V
Current density at Ts: 3.619e+04 A/cm2
Current at critical width: 0.9383 mA
Slope dlnV/dlnJ at Ts: -0.4412
Negative slope begins at: 331.6 K
Uniform-mode rate, fixed current: -12.34 1/us
Uniform-mode rate, fixed voltage: 5.444 1/us
Mode-1 rate at 0.9 L_c, formula: -1.277 1/us
Mode-1 rate at 0.9 L_c, time evolution: -1.275 1/us
Mode-1 rate at 1.1 L_c, formula: 0.9448 1/us
Mode-1 rate at 1.1 L_c, time evolution: 0.9459 1/us
Final hot edge at 1.1 L_c: 505.0 K
Final cold edge at 1.1 L_c: 392.3 K
Final voltage at 1.1 L_c: 0.7895 V
Spread left at 0.9 L_c from that pattern: 0.0000 K
Smallest critical width (at 2 T0): 2.362 um
Given width for onset: 4 um
Onset temperature, formula: 362.92 K
Onset temperature, eigenvalues: 362.91 K
Onset current density: 9266 A/cm2
Parallel capacitance limit at L_c: 207.9 pF
High-frequency permittivity used: 5
Poole-Frenkel lowering if active: 0.06448 eV
Field with Poole-Frenkel: 0.03609 MV/cm
Critical width with Poole-Frenkel: 3.218 um
Hopping distance used: 0.4 nm
Field gain of hopping conductivity: 0.03046 %
Temperature drop in film / (Ts-T0): 6.667 %
Electrode resistivity used: 50 uohm cm
Electrode voltage drop / V: 2.934 %
Layer sheet conductance / K: 0.9302 %
Gas heat conductivity used: 0.03 W/(m K)
Edge loss ratio kappa_gas L_c / K: 3.617 %
no test failed
```
